# Why BSE excitation energies converge faster than quasiparticle levels with basis size: a program that tests the result

```python
"""Basis-set error of G0W0 levels and of BSE excitation energies.

Result under test: with a complete radial set, the leading angular-cutoff
error of a G0W0 level p is the expectation value
of one positive local potential proportional to the electron density, falling
as the inverse cube of the angular cutoff. Valence occupied and virtual levels
therefore shift together, and their gap and the BSE excitation energies shift
less. A bound diffuse level, which sees little density, should share little of
the shift. That is not tested here: the level labelled Rydberg lies above the
vacuum level and is an unbound state confined by the basis.

Symbols: eps = PBE0 orbital energy, L = fitted Coulomb factors with
(pq|rs) = sum_P L[P,p,q] L[P,r,s], omega = RPA excitation energies,
n_occ = number of valence occupied orbitals, lam = l + 1/2.
Part 1: partial waves of an electron pair in a hydrogen-like atom.
Part 2: the molecule P2 in aug-cc-pVXZ, X = 2, 3, 4.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft, df, lib, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom

# ---------------- Part 1: partial-wave increments ----------------
step = 0.0125
r = np.exp(np.arange(np.log(0.02), np.log(30.0), step))
P_1s = 2 * r * np.exp(-r)
P_2s = r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def pair_increment(l, P_p, e_p):
    """Second-order direct energy of electron p with a 1s electron, wave l."""
    lam = l + 0.5
    ham = np.diag((1 / step**2 + lam**2 / 2) / r**2 - 1 / r)
    off = -0.5 / step**2 / (r[:-1] * r[1:])
    ham += np.diag(off, 1) + np.diag(off, -1)
    e, U = np.linalg.eigh(ham)
    small = np.minimum.outer(r, r)
    large = np.maximum.outer(r, r)
    source = (step * np.outer(np.sqrt(r) * P_p, np.sqrt(r) * P_1s)
              * (small / large)**l / large)
    amp = U.T @ source @ U
    return -np.sum(amp**2 / (e[:, None] + e[None] - e_p + 0.5)) / (2*l + 1)


def predicted_coefficient(P_p):
    return 0.375 * np.sum(P_p**2 * P_1s**2 * r * r) * step   # dr = r dx


print("Partial waves: coefficient of -(l+1/2)^-4 in eV")
for name, P_p, e_p in (("1s", P_1s, -0.5), ("2s", P_2s, -0.125)):
    s1, s2 = 12.5**2, 24.5**2
    c1 = -pair_increment(12, P_p, e_p) * s1**2
    c2 = -pair_increment(24, P_p, e_p) * s2**2
    limit = (s2 * c2 - s1 * c1) / (s2 - s1)     # removes the 1/lam^2 term
    formula = predicted_coefficient(P_p)
    print(f" {name} with 1s: computed {limit*EV:.4f}, formula {formula*EV:.4f}")
    # 5 %: finite radial step and higher powers of 1/lam
    assert abs(limit / formula - 1) < 0.05
tail = sum(pair_increment(l, P_1s, -0.5) for l in range(8, 16))
tail_law = -predicted_coefficient(P_1s) / 3 * (8.0**-3 - 16.0**-3)
print(f" 1s pair, sum l=8..15: {tail*EV*1e3:.4f} meV,"
      f" cubic law {tail_law*EV*1e3:.4f} meV")
assert abs(tail / tail_law - 1) < 0.05          # finite l corrections

# ---------------- Part 2: G0W0 and BSE for P2 ----------------
N_CORE, n_occ = 10, 5
BOND = 1.90                                     # angstrom, chosen


class Molecule:
    """Orbitals, fitted integrals, RPA modes and static screening."""

    def __init__(self, basis, guess=None):
        mol = gto.M(atom=[["P", (0, 0, -BOND/2)], ["P", (0, 0, BOND/2)]],
                    basis=basis, verbose=0)
        mf = dft.RKS(mol).density_fit()
        mf.xc = "pbe0"
        mf.grids.level = 2
        mf.conv_tol = 1e-8
        mf.conv_check = False
        mf.chkfile = None                       # keep everything in memory
        dm0 = None
        if guess is not None:
            dm0 = scf.addons.project_dm_nr2nr(
                guess.mol, np.asarray(guess.mf.make_rdm1()), mol)
        mf.kernel(dm0=dm0)
        assert mf.converged
        self.mol, self.mf = mol, mf
        C = np.asarray(mf.mo_coeff)[:, N_CORE:]
        self.C, self.eps = C, np.asarray(mf.mo_energy)[N_CORE:]
        aux = df.addons.make_auxbasis(mol, mp2fit=True)
        packed = df.incore.cholesky_eri(mol, auxbasis=aux)
        self.L = np.matmul(np.matmul(C.T, lib.unpack_tril(packed)), C)
        self.n_aux = len(self.L)
        # static part: replace the PBE0 exchange-correlation by exchange
        dm = mf.make_rdm1()
        vj, vk = mf.get_jk(mol, dm)
        bare = mf.get_hcore() + vj - 0.5 * vk
        self.e_static = np.einsum("mp,mn,np->p", C, bare, C, optimize=True)
        # RPA modes
        self.gap_ia = (self.eps[None, n_occ:]
                       - self.eps[:n_occ, None]).ravel()
        d = self.gap_ia
        self.Lov = self.L[:, :n_occ, n_occ:].reshape(self.n_aux, -1)
        half = self.Lov * np.sqrt(d)
        om2, Z = np.linalg.eigh(np.diag(d**2) + 4 * half.T @ half)
        self.omega = np.sqrt(om2)
        self.modes = np.sqrt(2) * self.Lov @ (
            np.sqrt(d)[:, None] * Z / np.sqrt(self.omega))
        self.screen = self.inverse_dielectric(0.0)
        self.classify()

    def inverse_dielectric(self, nu):
        d = self.gap_ia
        pol = 4 * (self.Lov * (d / (d**2 + nu**2))) @ self.Lov.T
        return np.linalg.inv(np.eye(self.n_aux) + pol)

    def classify(self):
        """Sigma orbitals are finite on the bond axis, pi orbitals vanish."""
        z = np.array([4.0, 6.0, 8.0])
        pts = np.zeros((6, 3))
        pts[:, 2] = np.concatenate([z, -z])
        f = self.mol.eval_gto("GTOval_sph", pts) @ self.C
        parity = np.sum(f[:3] * f[3:], axis=0)
        size = np.sum(f**2, axis=0)
        self.pi = [k for k in (2, 3, 4) if size[k] < 1e-6]
        self.sigma = [k for k in (2, 3, 4) if size[k] >= 1e-6]
        assert len(self.pi) == 2
        assert max(size[n_occ:n_occ + 2]) < 1e-6
        assert abs(self.eps[n_occ] - self.eps[n_occ + 1]) < 1e-4
        self.rydberg = next(k for k in range(n_occ + 2, len(self.eps))
                            if parity[k] > 1e-6)

    def self_energy(self, p, w):
        """Parts with occupied and virtual intermediates, and the slope."""
        amp2 = (self.L[:, p, :].T @ self.modes)**2
        den_o = w - self.eps[:n_occ, None] + self.omega
        den_v = w - self.eps[n_occ:, None] - self.omega
        occ, vir = amp2[:n_occ] / den_o, amp2[n_occ:] / den_v
        slope = -np.sum(occ / den_o) - np.sum(vir / den_v)
        return occ.sum(), vir.sum(), slope

    def quasiparticle(self, p):
        w = self.eps[p]
        for _ in range(15):
            occ, vir, slope = self.self_energy(p, w)
            miss = self.e_static[p] + occ + vir - w
            if abs(miss) < 1e-8:
                break
            w += miss / (1 - slope)
        assert abs(miss) < 1e-6
        return w, occ, vir

    def bse_matrix(self, energies, screen):
        nv = len(self.eps) - n_occ
        Lij = self.L[:, :n_occ, :n_occ].reshape(self.n_aux, -1)
        Lab = self.L[:, n_occ:, n_occ:].reshape(self.n_aux, -1)
        direct = ((screen @ Lij).T @ Lab).reshape(n_occ, n_occ, nv, nv)
        direct = direct.transpose(0, 2, 1, 3).reshape(n_occ*nv, -1)
        diff = (energies[None, n_occ:] - energies[:n_occ, None]).ravel()
        return np.diag(diff) + 2 * self.Lov.T @ self.Lov - direct

    def results(self):
        pi, sg, ry, star = self.pi[0], self.sigma[0], self.rydberg, n_occ
        qp = {k: self.quasiparticle(k) for k in (pi, sg, star, ry)}
        energies = self.eps.copy()
        energies[:n_occ] += qp[pi][0] - self.eps[pi]
        energies[n_occ:] += qp[star][0] - self.eps[star]
        energies[sg] = qp[sg][0]
        energies[ry] = qp[ry][0]
        val, vec = eigh(self.bse_matrix(energies, self.screen),
                        subset_by_index=[0, 19])
        weight = vec.reshape(n_occ, -1, 20)[:, :2]**2

        def lowest(occupied):
            share = weight[occupied].sum(axis=(0, 1))
            return val[np.where(share > 0.7)[0][0]]

        out = {"pi": qp[pi][0], "pi*": qp[star][0], "Rydberg": qp[ry][0],
               "gap": qp[star][0] - qp[pi][0],
               "BSE pi-pi*": lowest(self.pi),
               "BSE sigma-pi*": lowest(self.sigma)}
        out["binding"] = out["gap"] - out["BSE pi-pi*"]
        for name, k in (("pi", pi), ("pi*", star), ("Rydberg", ry)):
            out["occ part " + name] = qp[k][1]
            out["vir part " + name] = qp[k][2]
            out["corr " + name] = qp[k][1] + qp[k][2]
        return {key: value * EV for key, value in out.items()}

    def density_seen(self):
        """Valence density averaged over an orbital, per cubic angstrom."""
        grid = self.mf.grids
        cols = [self.pi[0], n_occ, self.rydberg]
        ao = self.mol.eval_gto("GTOval_sph", grid.coords)
        n_val = 2 * np.sum((ao @ self.C[:, :n_occ])**2, axis=1)
        phi2 = (ao @ self.C[:, cols])**2
        return (grid.weights * n_val) @ phi2 / BOHR**3


small_set = Molecule("aug-cc-pvdz")

# self-energy at midgap: mode sum against imaginary-frequency integral
p = small_set.pi[0]
mid = 0.5 * (small_set.eps[n_occ - 1] + small_set.eps[n_occ])
t, wt = np.polynomial.legendre.leggauss(80)
Lp = small_set.L[:, p, :]
shift = mid - small_set.eps
integral = 0.0
for ti, wi in zip(t, wt):
    nu = 0.3 * (1 + ti) / (1 - ti)
    jac = 0.6 / (1 - ti)**2
    wc = small_set.inverse_dielectric(nu) - np.eye(small_set.n_aux)
    wpq = np.sum(Lp * (wc @ Lp), axis=0)
    integral -= wi * jac / np.pi * np.sum(wpq * shift / (shift**2 + nu**2))
mode_sum = sum(small_set.self_energy(p, mid)[:2])
print(f"Midgap self-energy, pi: modes {mode_sum*EV:.5f} eV,"
      f" integral {integral*EV:.5f} eV")
assert abs(mode_sum - integral) < 1e-5

# static screening: dielectric inverse against mode sum
Lpp = small_set.L[:, p, p]
from_inverse = Lpp @ small_set.screen @ Lpp - Lpp @ Lpp
from_modes = -2 * np.sum((Lpp @ small_set.modes)**2 / small_set.omega)
assert abs(from_inverse - from_modes) < 1e-8

# unscreened BSE matrix against single excitations of spin-orbital
# determinants, from unfitted integrals held in memory
eri = small_set.mol.intor("int2e", aosym="s8")
Co, Cv = small_set.C[:, :n_occ], small_set.C[:, n_occ:]
n_vir = Cv.shape[1]
dim = n_occ * n_vir
iajb = ao2mo.incore.general(eri, (Co, Cv, Co, Cv), compact=False)
iajb = iajb.reshape(dim, dim)
ijab = ao2mo.incore.general(eri, (Co, Co, Cv, Cv), compact=False)
ijab = ijab.reshape(n_occ, n_occ, n_vir, n_vir)
ijab = ijab.transpose(0, 2, 1, 3).reshape(dim, dim)
same_spin = np.diag(small_set.gap_ia) + iajb - ijab
roots, vectors = np.linalg.eigh(np.block([[same_spin, iajb],
                                          [iajb, same_spin]]))
# singlets have equal spin-up and spin-down amplitudes, triplets opposite
is_singlet = np.sum(vectors[:dim] * vectors[dim:], axis=0) > 0.25
ref = roots[is_singlet][:10]
own = np.linalg.eigvalsh(small_set.bse_matrix(
    small_set.eps, np.eye(small_set.n_aux)))[:10]
fit_error = np.max(np.abs(ref - own)) * EV
print(f"Largest fitting error, 10 unscreened roots: {fit_error:.5f} eV")
assert fit_error < 0.03                          # density-fitting error

# basis series
data = {2: small_set.results()}
sizes = {2: small_set.mol.nao}
previous = small_set
for X, basis in ((3, "aug-cc-pvtz"), (4, "aug-cc-pvqz")):
    current = Molecule(basis, previous)
    data[X], sizes[X] = current.results(), current.mol.nao
    previous = current
seen = previous.density_seen()

print(f"P2, bond length {BOND:.2f} angstrom; basis functions for X=2,3,4:",
      sizes[2], sizes[3], sizes[4])
print("Energies in eV: X=2, X=3, X=4, cubic limit from X=3,4")
for key in ("pi", "pi*", "Rydberg", "gap", "BSE pi-pi*",
            "BSE sigma-pi*", "binding"):
    e2, e3, e4 = (data[X][key] for X in (2, 3, 4))
    print(f" {key:14s}{e2:9.3f}{e3:9.3f}{e4:9.3f}{(64*e4-27*e3)/37:9.3f}")
change = {k: data[4][k] - data[3][k] for k in data[4]}
first = {k: data[3][k] - data[2][k] for k in data[4]}
print("Changes in eV: X=2 to 3, X=3 to 4")
for key in change:
    print(f" {key:18s}{first[key]:9.4f}{change[key]:9.4f}")
cubic_ratio = (1/8 - 1/27) / (1/27 - 1/64)
print(f"Ratio of successive changes: cubic law {cubic_ratio:.2f},"
      f" pi corr {first['corr pi']/change['corr pi']:.2f},"
      f" pi* corr {first['corr pi*']/change['corr pi*']:.2f}")
print(f"Gap change / pi change, X=3 to 4: "
      f"{abs(change['gap']/change['pi']):.3f}")
print(f"BSE pi-pi* change / pi change, X=3 to 4: "
      f"{abs(change['BSE pi-pi*']/change['pi']):.3f}")
print("Valence density seen, 1/angstrom^3: "
      f"pi {seen[0]:.4f}, pi* {seen[1]:.4f}, Rydberg {seen[2]:.4f}")

# both valence levels fall, and the gap moves less than either of them
assert change["pi"] < 0 and change["pi*"] < 0
assert abs(change["gap"]) < min(abs(change["pi"]), abs(change["pi*"]))
# the slow part is the one with virtual intermediates
for name in ("pi", "pi*"):
    assert abs(change["occ part " + name]) < abs(change["vir part " + name])
# the excitation energies converge faster than the level; kernel drift small
assert abs(change["BSE pi-pi*"]) < 0.5 * abs(change["pi"])
assert abs(change["BSE sigma-pi*"]) < abs(change["pi"])
assert abs(change["binding"]) < 0.5 * abs(change["pi"])
# the level labelled Rydberg sees little density and its change does not cancel
# that of pi; it is an unbound state whose orbital changes with the basis, so
# this does not test the density argument
assert seen[2] < 0.5 * seen[1]
valence_rest = abs(change["corr pi*"] - change["corr pi"])
rydberg_rest = abs(change["corr Rydberg"] - change["corr pi"])
print(f"Uncancelled correlation change, eV: pi-pi* {valence_rest:.4f},"
      f" pi-Rydberg {rydberg_rest:.4f}")
assert rydberg_rest > valence_rest
print("all good")
```

Output:

```
Partial waves: coefficient of -(l+1/2)^-4 in eV
 1s with 1s: computed 4.9188, formula 4.7833
 2s with 1s: computed 0.5758, formula 0.5599
 1s pair, sum l=8..15: -2.6793 meV, cubic law -2.7248 meV
Midgap self-energy, pi: modes -0.72598 eV, integral -0.72598 eV
Largest fitting error, 10 unscreened roots: 0.00252 eV
P2, bond length 1.90 angstrom; basis functions for X=2,3,4: 54 100 168
Energies in eV: X=2, X=3, X=4, cubic limit from X=3,4
 pi               -9.976  -10.224  -10.356  -10.451
 pi*              -0.160   -0.555   -0.695   -0.797
 Rydberg           2.124    1.783    1.412    1.140
 gap               9.816    9.669    9.661    9.654
 BSE pi-pi*        3.181    2.988    2.985    2.983
 BSE sigma-pi*     3.952    3.815    3.819    3.822
 binding           6.635    6.682    6.676    6.672
Changes in eV: X=2 to 3, X=3 to 4
 pi                  -0.2486  -0.1311
 pi*                 -0.3953  -0.1397
 Rydberg             -0.3403  -0.3719
 gap                 -0.1467  -0.0086
 BSE pi-pi*          -0.1931  -0.0030
 BSE sigma-pi*       -0.1373   0.0043
 binding              0.0463  -0.0056
 occ part pi          0.1297   0.0308
 vir part pi         -0.3917  -0.1692
 corr pi             -0.2620  -0.1384
 occ part pi*         0.0251   0.0058
 vir part pi*        -0.4207  -0.1521
 corr pi*            -0.3956  -0.1463
 occ part Rydberg    -0.0039  -0.0199
 vir part Rydberg    -0.0753   0.0894
 corr Rydberg        -0.0792   0.0695
Ratio of successive changes: cubic law 4.11, pi corr 1.89, pi* corr 2.70
Gap change / pi change, X=3 to 4: 0.065
BSE pi-pi* change / pi change, X=3 to 4: 0.023
Valence density seen, 1/angstrom^3: pi 0.3715, pi* 0.3146, Rydberg 0.0517
Uncancelled correlation change, eV: pi-pi* 0.0078, pi-Rydberg 0.2080
all good
```
